# Dipole selection rules for l and m from commutators alone: a program that tests the result

```python
"""
Result under test: for one particle with orbital angular momentum L = r x p,
    [L^2, [L^2, r]] = 2 hbar^2 (r L^2 + L^2 r),
so dipole matrix elements require l' - l = +1 or -1; the commutators with Lz
require m' - m = 0 for z and +1 or -1 for x + iy or x - iy.
The fractions of <r^2> reached in l+1 and l-1 are (l+1)/(2l+1) and l/(2l+1).
Symbols: l, m label the initial state, lf, mf the final state; hbar = 1.
Operator identities are tested exactly on polynomials, the selection rules
by quadrature of spherical harmonics. n = r/|r| is the unit vector.
"""
from itertools import product
from math import factorial, pi
import numpy as np
from scipy.special import lpmv


# A polynomial is a dictionary {exponents of x, y, z (per particle): coefficient}.
def combine(*terms):
    total = {}
    for factor, poly in terms:
        for powers, coef in poly.items():
            total[powers] = total.get(powers, 0) + factor * coef
    return {powers: coef for powers, coef in total.items() if coef != 0}


def position(axis):
    """Multiplication by the coordinate, summed over particles."""
    def act(poly):
        terms = []
        for powers, coef in poly.items():
            for start in range(0, len(powers), 3):
                new = list(powers)
                new[start + axis] += 1
                terms.append((1, {tuple(new): coef}))
        return combine(*terms)
    return act


def angular(axis):
    """L_a = -i (r_b d/dr_c - r_c d/dr_b), summed over particles."""
    def act(poly):
        terms = []
        for powers, coef in poly.items():
            for start in range(0, len(powers), 3):
                b = start + (axis + 1) % 3
                c = start + (axis + 2) % 3
                for raised, lowered, factor in ((b, c, -1j), (c, b, 1j)):
                    if powers[lowered] > 0:
                        new = list(powers)
                        new[lowered] -= 1
                        new[raised] += 1
                        value = factor * powers[lowered] * coef
                        terms.append((1, {tuple(new): value}))
        return combine(*terms)
    return act


def linear(*terms):
    return lambda poly: combine(*[(c, op(poly)) for c, op in terms])


def chain(first, second):
    return lambda poly: first(second(poly))


def commutator(a, b):
    return linear((1, chain(a, b)), (-1, chain(b, a)))


def cross(a, b):
    return [linear((1, chain(a[(j + 1) % 3], b[(j + 2) % 3])),
                   (-1, chain(a[(j + 2) % 3], b[(j + 1) % 3])))
            for j in range(3)]


monomials = [{p: 1} for p in product(range(5), repeat=3) if sum(p) <= 4]


def residual(a, b):
    """Largest coefficient of (a - b) acting on the monomials."""
    difference = linear((1, a), (-1, b))
    return max(max((abs(c) for c in difference(f).values()), default=0)
               for f in monomials)


R = [position(j) for j in range(3)]
L = [angular(j) for j in range(3)]
L2 = linear(*[(1, chain(op, op)) for op in L])
zero = lambda poly: {}

# Commutators with Lz and the general vector commutator
errors_z = [residual(commutator(L[2], R[2]), zero)]
for sign in (1, -1):
    circular = linear((1, R[0]), (sign * 1j, R[1]))
    errors_z.append(residual(commutator(L[2], circular),
                             linear((sign, circular))))
for j in range(3):
    nxt, last = (j + 1) % 3, (j + 2) % 3
    errors_z.append(residual(commutator(L[j], R[nxt]), linear((1j, R[last]))))
    errors_z.append(residual(commutator(L[nxt], R[j]), linear((-1j, R[last]))))
    errors_z.append(residual(commutator(L[j], R[j]), zero))
assert max(errors_z) == 0

# Intermediate identities and the double commutator
RxL, LxR = cross(R, L), cross(L, R)
K = [linear((1, RxL[j]), (-1j, R[j])) for j in range(3)]
KxL, RxLxL = cross(K, L), cross(RxL, L)
R_dot_L = linear(*[(1, chain(R[j], L[j])) for j in range(3)])
errors_mid = [residual(R_dot_L, zero)]
errors_double = []
for j in range(3):
    single = commutator(L2, R[j])
    both_orders = linear((1, chain(R[j], L2)), (1, chain(L2, R[j])))
    errors_mid += [
        residual(LxR[j], linear((-1, RxL[j]), (2j, R[j]))),
        residual(single, linear((1j, RxL[j]), (-1j, LxR[j]))),
        residual(single, linear((2j, K[j]))),
        residual(RxLxL[j], linear((1j, RxL[j]), (-1, chain(R[j], L2)))),
        residual(KxL[j], linear((-1, chain(R[j], L2)))),
        residual(commutator(L2, K[j]), linear((-1j, both_orders)))]
    errors_double.append(residual(commutator(L2, single),
                                  linear((2, both_orders))))
r_dot_comm = linear(*[(1, chain(R[j], commutator(L2, R[j]))) for j in range(3)])
r_squared = linear(*[(1, chain(R[j], R[j])) for j in range(3)])
errors_mid.append(residual(r_dot_comm, linear((2, r_squared))))
assert max(errors_mid) == 0
assert max(errors_double) == 0


# Algebraic factorization of the condition on l and lf
def condition(l, lf):
    a, b = l * (l + 1), lf * (lf + 1)
    return (b - a)**2 - 2 * (b + a)


for l, lf in product(range(10), repeat=2):
    factored = ((lf - l)**2 - 1) * ((lf + l + 1)**2 - 1)
    assert condition(l, lf) == factored
    assert (factored == 0) == (abs(lf - l) == 1 or l == lf == 0)

# Matrix elements of n by quadrature on the sphere
lmax, nphi = 5, 24
u, wu = np.polynomial.legendre.leggauss(14)
phi = 2 * pi * np.arange(nphi) / nphi
U, PHI = np.meshgrid(u, phi, indexing="ij")
weight = (wu[:, None] * np.full(nphi, 2 * pi / nphi)).ravel()
U, PHI = U.ravel(), PHI.ravel()


def harmonic(l, m):
    k = abs(m)
    norm = np.sqrt((2*l + 1) / (4*pi) * factorial(l - k) / factorial(l + k))
    value = norm * lpmv(k, l, U) * np.exp(1j * k * PHI)
    return value if m >= 0 else (-1)**k * value.conj()


states = [(l, m) for l in range(lmax + 1) for m in range(-l, l + 1)]
index = {state: i for i, state in enumerate(states)}
Y = np.array([harmonic(l, m) for l, m in states])
overlap = (Y.conj() * weight) @ Y.T
assert np.allclose(overlap, np.eye(len(states)), atol=1e-12)
S = np.sqrt(1 - U**2)
unit = [S * np.cos(PHI), S * np.sin(PHI), U]
N = np.array([(Y.conj() * weight * comp) @ Y.T for comp in unit])
by_change = {0: N[2], 1: N[0] + 1j * N[1], -1: N[0] - 1j * N[1]}

largest_forbidden, smallest_allowed = 0.0, np.inf
for q, matrix in by_change.items():
    for (lf, mf), (l, m) in product(states, repeat=2):
        size = abs(matrix[index[lf, mf], index[l, m]])
        if abs(lf - l) == 1 and mf - m == q:
            smallest_allowed = min(smallest_allowed, size)
        else:
            largest_forbidden = max(largest_forbidden, size)
assert largest_forbidden < 1e-12
assert smallest_allowed > 0.1

strength = np.sum(abs(N)**2, axis=0)


def share(l, m, lf):
    return sum(strength[index[lf, mf], index[l, m]]
               for mf in range(-lf, lf + 1))


for l in range(lmax):
    for m in range(-l, l + 1):
        assert abs(share(l, m, l + 1) - (l + 1) / (2*l + 1)) < 1e-12
        if l > 0:
            assert abs(share(l, m, l - 1) - l / (2*l + 1)) < 1e-12

# Two particles: total L = 1 to total L = 1 through D = r1 + r2.
# A common spherical, exchange-symmetric factor is understood in the state.
initial = {(0, 1, 0, 0, 0, 0): 1, (0, 0, 0, 0, 1, 0): -1}   # y1 - y2
assert combine((1, L2(initial)), (-2, initial)) == {}
after_dipole = R[0](initial)
shifted = combine((1, L2(after_dipole)), (-6, after_dipole))
component = combine((1 / (2 * (2 - 6)), L2(shifted)))       # keeps L = 1
rest = combine((1, after_dipole), (-1, component))
assert component != {}
assert combine((1, L2(component)), (-2, component)) == {}
assert combine((1, L2(rest)), (-6, rest)) == {}             # the rest has L = 2
left = commutator(L2, commutator(L2, R[0]))(initial)
right = combine((2, R[0](L2(initial))), (2, L2(R[0](initial))))
assert combine((1, left), (-1, right)) != {}
D_dot_L = linear(*[(1, chain(R[j], L[j])) for j in range(3)])(initial)
assert D_dot_L != {}

# Printed results
print("All numbers are dimensionless (hbar = 1, n = r/|r|)")
print(f"Monomials used for operator identities: {len(monomials)}")
print(f"Largest residual, commutators of L_i with r: {max(errors_z):.0f}")
print(f"Largest residual, intermediate identities: {max(errors_mid):.0f}")
print(f"Largest residual, double commutator: {max(errors_double):.0f}")
print(f"Quadrature: l from 0 to {lmax}, number of states {len(states)}")
print(f"Largest forbidden |element| below 1e-12: {largest_forbidden < 1e-12}")
print(f"Smallest allowed |element| (z, x+iy, x-iy): {smallest_allowed:.4f}")
l0, m0 = 2, 1
print(f"Worked example: initial l = {l0}, m = {m0}, "
      f"l(l+1) = {l0 * (l0 + 1)}")
print("Final l', l'(l'+1), condition factor, largest |element| of x, y, z:")
for lf in range(lmax + 1):
    rows = [index[lf, mf] for mf in range(-lf, lf + 1)]
    biggest = np.max(abs(N[:, rows, index[l0, m0]]))
    print(f"  l' = {lf}: {lf * (lf + 1):3d} {condition(l0, lf):5d} "
          f"{biggest:.4f}")
print("Reachable final states and fraction of total angular strength:")
for lf, mf in states:
    fraction = strength[index[lf, mf], index[l0, m0]]
    if fraction > 1e-12:
        print(f"  l' = {lf}, m' = {mf}, m'-m = {mf - m0:+d}: {fraction:.4f}")
for lf in (l0 - 1, l0 + 1):
    print(f"Sum of fractions for l' = {lf}: {share(l0, m0, lf):.4f}")
print(f"Formula l/(2l+1): {l0 / (2*l0 + 1):.4f}")
print(f"Formula (l+1)/(2l+1): {(l0 + 1) / (2*l0 + 1):.4f}")
print(f"Case l = l' = 0: condition factor {condition(0, 0)}, "
      f"largest |element| {np.max(abs(N[:, 0, 0])):.4f}")
print("Two particles, (x1+x2)(y1-y2), part with total L = 1:")
print(f"  coefficient of x1*y2: {component[(1, 0, 0, 0, 1, 0)].real:+.1f}")
print(f"  coefficient of y1*x2: {component[(0, 1, 0, 1, 0, 0)].real:+.1f}")
print("all good")
```

Running it gives:

```
All numbers are dimensionless (hbar = 1, n = r/|r|)
Monomials used for operator identities: 35
Largest residual, commutators of L_i with r: 0
Largest residual, intermediate identities: 0
Largest residual, double commutator: 0
Quadrature: l from 0 to 5, number of states 36
Largest forbidden |element| below 1e-12: True
Smallest allowed |element| (z, x+iy, x-iy): 0.1421
Worked example: initial l = 2, m = 1, l(l+1) = 6
Final l', l'(l'+1), condition factor, largest |element| of x, y, z:
  l' = 0:   0    24 0.0000
  l' = 1:   2     0 0.4472
  l' = 2:   6   -24 0.0000
  l' = 3:  12     0 0.4781
  l' = 4:  20   144 0.0000
  l' = 5:  30   504 0.0000
Reachable final states and fraction of total angular strength:
  l' = 1, m' = 0, m'-m = -1: 0.2000
  l' = 1, m' = 1, m'-m = +0: 0.2000
  l' = 3, m' = 0, m'-m = -1: 0.0857
  l' = 3, m' = 1, m'-m = +0: 0.2286
  l' = 3, m' = 2, m'-m = +1: 0.2857
Sum of fractions for l' = 1: 0.4000
Sum of fractions for l' = 3: 0.6000
Formula l/(2l+1): 0.4000
Formula (l+1)/(2l+1): 0.6000
Case l = l' = 0: condition factor 0, largest |element| 0.0000
Two particles, (x1+x2)(y1-y2), part with total L = 1:
  coefficient of x1*y2: -1.0
  coefficient of y1*x2: +1.0
all good
```
